**Nonparabolic subband in a 5 nm hard-wall InAs well**

The program tests \(E_1=[\sqrt{1+4aE_0}-1]/(2a)\), where \(E_0=\hbar^2\pi^2/(2mL^2)\) is the parabolic level, \(L\) the well width, \(m\) the band-edge mass and \(a\) the nonparabolicity. It obtains the parabolic level from a finite-difference Schrödinger matrix, and the nonparabolic levels by diagonalizing coupled conduction and valence envelope equations on a grid. It asserts agreement for the first three subbands, the negative root and the valence share of the lowest state. It also asserts that the first-order formula works in a 40 nm well and gives a negative energy in the 5 nm well. The output shows the lowest level at 0.654 eV for the parabolic band and 0.341 eV for the nonparabolic one. With rough AlSb-like barriers of finite height, wave-function matching and the grid both give 0.251 eV. The program asserts that this barrier shift is larger than the other four shifts it computes. One of these is for a uniform field, which does not size the effect of the channel charge: the real field varies across the electron layer, and self-consistently it lowers the level by about 0.0025 eV relative to the potential at the well centre.

## Check in Python

```python
# Result under test: lowest subband of a hard-wall well with nonparabolicity,
#   E1 = (sqrt(1 + 4 a E0) - 1) / (2 a),   E0 = hbar^2 pi^2 / (2 m L^2).
# L: well width (nm); m: band-edge mass (electron masses); a: nonparabolicity
# (1/eV); gap = 1/a (eV); P: coupling of conduction and valence envelopes (eV nm).
# Energies are in eV from the conduction-band edge of the well.
# The independent road is diagonalization of the two coupled envelope equations.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
kinetic = hartree * bohr**2 / 2          # hbar^2 / (2 electron mass), eV nm^2

L, m, a = 5.0, 0.023, 2.7
gap = 1 / a
P = np.sqrt(gap * kinetic / m)


def parabolic(width):
    return kinetic * np.pi**2 / (m * width**2)


def subband(e_parabolic):
    return (np.sqrt(1 + 4 * a * e_parabolic) - 1) / (2 * a)


def two_band(cond_edge, val_edge, h, window, vectors=False):
    """Conduction envelope on inner nodes (zero at the ends), valence
    envelope on midpoints; interleaving makes the matrix tridiagonal."""
    n = len(val_edge)
    diag = np.empty(2 * n - 1)
    diag[0::2] = val_edge
    diag[1::2] = cond_edge
    off = np.empty(2 * n - 2)
    off[0::2] = -P / h
    off[1::2] = P / h
    return eigh_tridiagonal(diag, off, eigvals_only=not vectors,
                            select="v", select_range=window)


def hard_wall(width, n, window, vectors=False, field=0.0):
    h = width / n
    nodes = np.arange(1, n) * h - width / 2
    mids = (np.arange(n) + 0.5) * h - width / 2
    return two_band(field * nodes, -gap + field * mids, h, window, vectors)


E0 = parabolic(L)
E1 = subband(E0)

# Parabolic level from a finite-difference Schroedinger matrix
n = 800
h = L / n
t = kinetic / (m * h**2)
E0_grid = eigh_tridiagonal(np.full(n - 1, 2 * t), np.full(n - 2, -t),
                           eigvals_only=True, select="i",
                           select_range=(0, 0))[0]
assert abs(E0_grid - E0) < 1e-5

# Subbands from the coupled envelopes; tolerance covers the mesh error
coarse = hard_wall(L, 400, (0.0, 1.6))[0]
energies, states = hard_wall(L, 800, (0.0, 1.6), vectors=True)
E1_grid = energies[0]
for number in (1, 2, 3):
    assert abs(energies[number - 1] - subband(number**2 * E0)) < 5e-5
assert abs(E1_grid - E1) < 1e-5
assert abs(coarse - E1_grid) < 1e-5

# The negative root is a valence state of the same problem
E_negative = -(1 + np.sqrt(1 + 4 * a * E0)) / (2 * a)
valence_levels = hard_wall(L, 800, (-1.0, -gap - 0.05))
assert abs(valence_levels[-1] - E_negative) < 1e-5

# Valence share of the lowest subband
share = a * E1 / (1 + 2 * a * E1)
share_grid = np.sum(states[0::2, 0]**2) / np.sum(states[:, 0]**2)
assert abs(share - share_grid) < 1e-4

# First-order formula: good in a wide well, useless in the narrow one
wide = 40.0
E0_wide = parabolic(wide)
first_wide = E0_wide * (1 - a * E0_wide)
E_wide_grid = hard_wall(wide, 1000, (0.0, 0.02))[0]
assert abs(E_wide_grid - first_wide) < 2 * (a * E0_wide)**2 * E0_wide
assert abs(E_wide_grid - first_wide) < 0.1 * abs(E_wide_grid - E0_wide)
first_order = E0 * (1 - a * E0)
assert first_order < 0 < E1_grid and 4 * a * E0 > 1

# The rounded values claimed for this well
assert abs(E0_grid - 0.65) < 0.005 and abs(E1_grid - 0.34) < 0.005

# Neglected effect: finite barriers (rough edges, same coupling P everywhere)
barrier_c, barrier_v = 2.0, -0.2


def mismatch(e):
    k = np.sqrt(e * (e + gap)) / P
    decay = np.sqrt((barrier_c - e) * (e - barrier_v)) / P
    return (k * np.sin(k * L / 2) * (e - barrier_v)
            - decay * np.cos(k * L / 2) * (e + gap))


E_barrier = brentq(mismatch, 1e-6, E1)
decay_rate = np.sqrt((barrier_c - E_barrier) * (E_barrier - barrier_v)) / P


def barrier_grid(per_nm):
    total = 15 * per_nm
    left, right = 5 * per_nm, 10 * per_nm
    node = np.arange(1, total)
    cond = np.where((node > left) & (node < right), 0.0, barrier_c)
    cond[(node == left) | (node == right)] = barrier_c / 2
    mid = np.arange(total) + 0.5
    val = np.where((mid > left) & (mid < right), -gap, barrier_v)
    return two_band(cond, val, 1 / per_nm, (0.0, 0.6))[0]


E_barrier_grid = barrier_grid(100)
barrier_mesh_shift = E_barrier_grid - barrier_grid(50)
assert abs(E_barrier_grid - E_barrier) < 2e-4
assert abs(barrier_mesh_shift) < 2e-4

# Neglected effect: well wider by about one InAs monolayer (two atomic
# planes along [001])
layer = 0.3
shift_layer = subband(parabolic(L + layer)) - E1

# Neglected effect: wider gap of a cold sample, P kept
cold_gap = 0.42
k1 = np.pi / L
cold = np.linalg.eigvalsh([[0, P * k1], [P * k1, -cold_gap]])[-1]

# Neglected effect: split-off valence band, band-edge mass kept
split = 0.39
P3 = np.sqrt(kinetic / m / (2 / (3 * gap) + 1 / (3 * (gap + split))))


def three_band(k):
    light, so = np.sqrt(2 / 3) * P3 * k, np.sqrt(1 / 3) * P3 * k
    return np.linalg.eigvalsh([[0, light, so], [light, -gap, 0],
                               [so, 0, -gap - split]])[-1]


assert abs(three_band(1e-3) / (kinetic * 1e-6 / m) - 1) < 1e-4
E_split = three_band(k1)

# Uniform field as strong as that of the channel charge at the layer edge, with
# all balancing charge on one side. The real field varies across the layer and
# shifts the level far more, so this does not size the effect of the charge.
sheet, permittivity = 1e12, 15.0
field = const.e * sheet * 1e4 / (const.epsilon_0 * permittivity) * 1e-9
shift_field = hard_wall(L, 800, (0.0, 0.6), field=field)[0] - E1_grid

shift_barrier = E_barrier - E1
others = [shift_layer, cold - E1, E_split - E1, shift_field]
assert abs(shift_barrier) > max(abs(x) for x in others)

print(f"well width L: {L:.1f} nm")
print(f"band-edge mass m: {m:.3f} electron masses")
print(f"nonparabolicity a: {a:.1f} per eV")
print(f"hbar^2/(2 electron mass): {kinetic:.5f} eV nm^2")
print(f"gap of two-band model 1/a: {gap:.4f} eV")
print(f"coupling P: {P:.4f} eV nm")
print(f"wave number pi/L: {k1:.4f} per nm")
print(f"parabolic level E0: {E0:.4f} eV")
print(f"parabolic level E0: {E0 / hartree:.5f} hartree")
print(f"product a*E0: {a * E0:.4f}")
print(f"square root of 1+4aE0: {np.sqrt(1 + 4 * a * E0):.4f}")
print(f"nonparabolic level E1: {E1:.4f} eV")
print(f"nonparabolic level E1: {E1 / hartree:.5f} hartree")
print(f"fall E0-E1: {E0 - E1:.4f} eV")
print(f"ratio E1/E0: {E1 / E0:.3f}")
print(f"product a*E1: {a * E1:.4f}")
print(f"mass m(1+aE1): {m * (1 + a * E1):.4f} electron masses")
print(f"negative root: {E_negative:.4f} eV")
print(f"valence share, formula: {share:.4f}")
print(f"valence share, grid: {share_grid:.4f}")
print(f"E0 from grid: {E0_grid:.5f} eV")
print(f"E1 from grid, 800 cells: {E1_grid:.6f} eV")
print(f"E1 mesh shift, 400 to 800 cells: {E1_grid - coarse:.1e} eV")
print(f"first-order value, this well: {first_order:.4f} eV")
print(f"wide well width: {wide:.0f} nm")
print(f"wide well, parabolic: {E0_wide:.6f} eV")
print(f"wide well, first order: {first_wide:.6f} eV")
print(f"wide well, grid: {E_wide_grid:.6f} eV")
print(f"rough barrier conduction edge: {barrier_c:.1f} eV")
print(f"rough barrier valence edge: {barrier_v:.1f} eV")
print(f"level with finite barriers, matching: {E_barrier:.4f} eV")
print(f"level with finite barriers, grid: {E_barrier_grid:.4f} eV")
print(f"finite-barrier mesh shift: {barrier_mesh_shift:.1e} eV")
print(f"decay rate in barrier: {decay_rate:.3f} per nm")
print(f"shift by finite barriers: {shift_barrier:+.4f} eV")
print(f"added width, about one monolayer: {layer:.1f} nm")
print(f"shift by added width: {shift_layer:+.4f} eV")
print(f"rough gap of cold sample: {cold_gap:.2f} eV")
print(f"shift by cold gap: {cold - E1:+.4f} eV")
print(f"rough split-off energy: {split:.2f} eV")
print(f"shift by split-off band: {E_split - E1:+.4f} eV")
print(f"channel sheet density: {sheet:.0e} per cm^2")
print(f"rough relative permittivity: {permittivity:.0f}")
print(f"edge field, charge balanced on one side: {field * 10:.3f} MV/cm")
print(f"shift by uniform field of that strength: {shift_field:+.1e} eV")
print("no test failed")
```

Printed output:

```
well width L: 5.0 nm
band-edge mass m: 0.023 electron masses
nonparabolicity a: 2.7 per eV
hbar^2/(2 electron mass): 0.03810 eV nm^2
gap of two-band model 1/a: 0.3704 eV
coupling P: 0.7833 eV nm
wave number pi/L: 0.6283 per nm
parabolic level E0: 0.6540 eV
parabolic level E0: 0.02403 hartree
product a*E0: 1.7657
square root of 1+4aE0: 2.8395
nonparabolic level E1: 0.3407 eV
nonparabolic level E1: 0.01252 hartree
fall E0-E1: 0.3133 eV
ratio E1/E0: 0.521
product a*E1: 0.9198
mass m(1+aE1): 0.0442 electron masses
negative root: -0.7110 eV
valence share, formula: 0.3239
valence share, grid: 0.3239
E0 from grid: 0.65396 eV
E1 from grid, 800 cells: 0.340650 eV
E1 mesh shift, 400 to 800 cells: 8.9e-07 eV
first-order value, this well: -0.5007 eV
wide well width: 40 nm
wide well, parabolic: 0.010218 eV
wide well, first order: 0.009936 eV
wide well, grid: 0.009951 eV
rough barrier conduction edge: 2.0 eV
rough barrier valence edge: -0.2 eV
level with finite barriers, matching: 0.2506 eV
level with finite barriers, grid: 0.2506 eV
finite-barrier mesh shift: -3.0e-06 eV
decay rate in barrier: 1.133 per nm
shift by finite barriers: -0.0901 eV
added width, about one monolayer: 0.3 nm
shift by added width: -0.0260 eV
rough gap of cold sample: 0.42 eV
shift by cold gap: -0.0156 eV
rough split-off energy: 0.39 eV
shift by split-off band: +0.0149 eV
channel sheet density: 1e+12 per cm^2
rough relative permittivity: 15
edge field, charge balanced on one side: 0.121 MV/cm
shift by uniform field of that strength: -1.6e-04 eV
no test failed
```
